# Circular K-point phonons with one sublattice at rest in binary honeycombs: test program

```python
"""
Result under test: a honeycomb of masses mA, mB with nearest-neighbour springs
(kL along the bond, kT across it) has at the zone corner K two in-plane modes
    omega_A^2 = a/mA  (A circles clockwise, B at rest)
    omega_B^2 = a/mB  (B circles anticlockwise, A at rest),  a = 3(kL+kT)/2.
The other two modes couple A(anticlockwise) to B(clockwise) by c = 3(kL-kT)/2.
Displacements are Re[e exp(i(q.r - omega t))], r being the atomic position.
k2: second-neighbour spring; ktheta: angle spring, energy ktheta d^2 dtheta^2/2.
Masses, lengths, springs and frequencies are in SI units; charge is in units
of e, and the functions meV and track give energies in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

hbar, kB, qe = const.hbar, const.k, const.e
amu = const.physical_constants["atomic mass constant"][0]
mA, mB = 10 * amu, 15 * amu
d, kL, kT, temperature = 0.15e-9, 400.0, 100.0, 300.0
k2, charge, morse = 10.0, 2.0, 20e9

angles = np.radians([90.0, 210.0, 330.0])
along = np.column_stack([np.cos(angles), np.sin(angles)])
across = np.column_stack([-np.sin(angles), np.cos(angles)])
a1 = d * np.array([np.sqrt(3), 0.0])
a2 = d * np.array([np.sqrt(3) / 2, 1.5])
K = np.array([4 * np.pi / (3 * np.sqrt(3) * d), 0.0])
still_B = np.array([1, -1j, 0, 0]) / np.sqrt(2)   # only A moves, clockwise
still_A = np.array([0, 0, 1, 1j]) / np.sqrt(2)    # only B moves, anticlockwise


def bond_row(q, n, direction):
    """Linear form giving one component of u_B - u_A on bond n."""
    phase = np.exp(1j * q @ along[n] * d)
    return np.concatenate([-direction[n], direction[n] * phase])


def hessian(q, kl, kt, second=0.0, ktheta=0.0, scale=(1, 1, 1)):
    """Bloch force-constant matrix assembled from squared deformations."""
    H = np.zeros((4, 4), complex)

    def add(k, row):
        H[:] += k * np.outer(row.conj(), row)

    for n in range(3):
        add(kl * scale[n], bond_row(q, n, along))
        add(kt * scale[n], bond_row(q, n, across))
    for R in (a1, a2, a2 - a1):
        form = R / np.linalg.norm(R) * (np.exp(1j * q @ R) - 1)
        add(second, np.concatenate([form, np.zeros(2)]))
        add(second, np.concatenate([np.zeros(2), form]))
    for n, m in ((0, 1), (1, 2), (2, 0)):
        pn = np.exp(1j * q @ along[n] * d)
        pm = np.exp(1j * q @ along[m] * d)
        tn, tm = across[n], across[m]
        add(ktheta, np.concatenate([-(tm - tn), tm * pm - tn * pn]))
        add(ktheta, np.concatenate([-(tm / pm - tn / pn), tm - tn]))
    return H


def modes(H, ma=mA, mb=mB):
    root = np.sqrt([ma, ma, mb, mb])
    lam, vec = np.linalg.eigh(H / np.outer(root, root))
    return lam, vec, vec / root[:, None]


def meV(lam):
    return hbar * np.sqrt(lam) / qe * 1e3


def track(H, target):
    """Energy (meV) of the mode closest to target; other/own amplitude ratio."""
    lam, vec, disp = modes(H)
    s = np.argmax(abs(target.conj() @ vec))
    sizes = np.array([np.linalg.norm(disp[:2, s]), np.linalg.norm(disp[2:, s])])
    own = 0 if abs(target[0]) > 0 else 1
    return meV(lam[s]), sizes[1 - own] / sizes[own]


def formula(kl, kt, ma, mb):
    a, c = 1.5 * (kl + kt), 1.5 * (kl - kt)
    mean = a * (1 / ma + 1 / mb) / 2
    split = np.sqrt((a * (1 / ma - 1 / mb) / 2) ** 2 + c**2 / (ma * mb))
    return a / ma, a / mb, mean - split, mean + split


# Random masses and springs: all four frequencies, polarizations and ordering
rng = np.random.default_rng(4)
for _ in range(40):
    ma, mb = rng.uniform(5, 100, 2) * amu
    kl, kt = rng.uniform(10, 500, 2)
    la, lb, low, high = formula(kl, kt, ma, mb)
    H = hessian(K, kl, kt)
    lam = modes(H, ma, mb)[0]
    assert np.allclose(lam, np.sort([la, lb, low, high]), rtol=1e-8, atol=1e-9 * high)
    assert low < min(la, lb) and high > max(la, lb)
    assert np.linalg.norm(H @ still_B - la * ma * still_B) < 1e-9 * la * ma
    assert np.linalg.norm(H @ still_A - lb * mb * still_A) < 1e-9 * lb * mb
    Hp = hessian(-K, kl, kt)
    assert np.linalg.norm(Hp @ still_B.conj() - la * ma * still_B.conj()) < 1e-9 * la * ma
    assert np.linalg.norm(Hp @ still_A.conj() - lb * mb * still_A.conj()) < 1e-9 * lb * mb

# Limits in which a degeneracy or a zero-frequency mode appears
equal_mass = modes(hessian(K, kL, kT), mA, mA)[0]
assert abs(equal_mass[1] / equal_mass[2] - 1) < 1e-9
equal_spring = modes(hessian(K, kL, kL))[0]
assert abs(equal_spring[0] / equal_spring[1] - 1) < 1e-9
assert abs(equal_spring[2] / equal_spring[3] - 1) < 1e-9
central = modes(hessian(K, kL, 0.0))[0]
assert abs(central[0]) < 1e-9 * central[3]

lamA, lamB, lam_low, lam_high = formula(kL, kT, mA, mB)
a_const, c_const = 1.5 * (kL + kT), 1.5 * (kL - kT)
lam, vec, disp = modes(hessian(K, kL, kT))
ratios = []
for s, value in ((0, lam_low), (3, lam_high)):
    A_plus = np.array([1, -1j]) @ disp[:2, s] / np.sqrt(2)
    B_minus = np.array([1, 1j]) @ disp[2:, s] / np.sqrt(2)
    ratio = (mA * value - a_const) / c_const
    assert abs(B_minus / A_plus - ratio) < 1e-8 * (1 + abs(ratio))
    ratios.append(ratio)

# Newton's equations in a periodic 3 x 3 crystal, with real displacements
cells = [(i, j) for i in range(3) for j in range(3)]


def site(i, j, kind):
    return 2 * (3 * (i % 3) + j % 3) + kind


force_matrix = np.zeros((36, 36))
for i, j in cells:
    for n, (di, dj) in enumerate(((0, 0), (0, -1), (1, -1))):
        A, B = site(i, j, 0), site(i + di, j + dj, 1)
        for k, direction in ((kL, along[n]), (kT, across[n])):
            row = np.zeros(36)
            row[2 * A:2 * A + 2] = -direction
            row[2 * B:2 * B + 2] = direction
            force_matrix += k * np.outer(row, row)
site_mass = np.tile([mA, mB], 9)
mass = np.repeat(site_mass, 2)
omegaA, omegaB = np.sqrt(lamA), np.sqrt(lamB)
radius = np.sqrt(hbar / (mA * omegaA))
radiusB = np.sqrt(hbar / (mB * omegaB))


def run(sense, periods=3, steps=4000):
    """Start A on circles (sense +1 anticlockwise), B at rest; integrate."""
    x, v = np.zeros(36), np.zeros(36)
    for i, j in cells:
        wave = radius * np.array([1, 1j * sense]) * np.exp(1j * K @ (i * a1 + j * a2))
        A = site(i, j, 0)
        x[2 * A:2 * A + 2] = wave.real
        v[2 * A:2 * A + 2] = (-1j * omegaA * wave).real
    start = x.copy()
    energy = 0.5 * mass @ v**2 + 0.5 * x @ force_matrix @ x
    xy, vv = x.reshape(-1, 2), v.reshape(-1, 2)
    spin = np.sum(site_mass * (xy[:, 0] * vv[:, 1] - xy[:, 1] * vv[:, 0]))
    dt = 2 * np.pi / omegaA / steps
    acc = -force_matrix @ x / mass
    max_B, radius_error = 0.0, 0.0
    for _ in range(periods * steps):
        v = v + 0.5 * dt * acc
        x = x + dt * v
        acc = -force_matrix @ x / mass
        v = v + 0.5 * dt * acc
        r = np.hypot(x[0::2], x[1::2])
        max_B = max(max_B, r[1::2].max())
        radius_error = max(radius_error, abs(r[0::2] / radius - 1).max())
    closure = np.linalg.norm(x - start) / np.linalg.norm(start)
    return max_B / radius, radius_error, closure, energy, spin


B_right, r_error, closure, energy, spin = run(-1)
B_wrong = run(+1, periods=1)[0]
assert B_right < 1e-8 and r_error < 1e-4 and closure < 1e-4
assert B_wrong > 0.1
assert abs(energy / 9 / (hbar * omegaA) - 1) < 1e-9
assert abs(spin / 9 / hbar + 1) < 1e-9

# Rotation-invariant angle springs in place of transverse springs
ktheta = kT / 3
angleA = track(hessian(K, kL, 0.0, ktheta=ktheta), still_B)
angleB = track(hessian(K, kL, 0.0, ktheta=ktheta), still_A)
assert abs(angleA[0] / meV(lamA) - 1) < 1e-9 and angleA[1] < 1e-8
assert abs(angleB[0] / meV(lamB) - 1) < 1e-9 and angleB[1] < 1e-8

# Second-neighbour springs
secondA = track(hessian(K, kL, kT, second=k2), still_B)
secondB = track(hessian(K, kL, kT, second=k2), still_A)
assert abs(secondA[0] / meV((a_const + 4.5 * k2) / mA) - 1) < 1e-9
assert abs(secondB[0] / meV((a_const + 4.5 * k2) / mB) - 1) < 1e-9
assert max(secondA[1], secondB[1]) < 1e-8


# Unscreened dipole forces beyond nearest neighbours, opposite charges +-Z e
def dipole_sum(r, q):
    length = np.linalg.norm(r, axis=1)
    phase = np.exp(1j * r @ q)
    return (np.eye(2) * np.sum(phase / length**3)
            - 3 * np.einsum("n,ni,nj->ij", phase / length**5, r, r))


def dipole_hessian(q, cutoff):
    span = np.arange(-60, 61)
    I, J = np.meshgrid(span, span)
    R = I.reshape(-1, 1) * a1 + J.reshape(-1, 1) * a2
    AB = R + along[0] * d
    lenR, lenAB = np.linalg.norm(R, axis=1), np.linalg.norm(AB, axis=1)
    R = R[(lenR > 0.1 * d) & (lenR < cutoff * d)]
    AB = AB[(lenAB > 1.1 * d) & (lenAB < cutoff * d)]
    strength = (charge * qe) ** 2 / (4 * np.pi * const.epsilon_0)
    zero = np.zeros(2)
    same = dipole_sum(R, q) - dipole_sum(R, zero) + dipole_sum(AB, zero)
    cross = -dipole_sum(AB, q)
    return strength * np.block([[same, cross], [cross.conj().T, same]])


probe, h = np.array([1.3, 0.7]), 1e-3
mixed = np.zeros((2, 2))
for i in range(2):
    for j in range(2):
        for si in (1, -1):
            for sj in (1, -1):
                moved = probe + sj * h * np.eye(2)[j] - si * h * np.eye(2)[i]
                mixed[i, j] += si * sj / np.linalg.norm(moved) / (4 * h**2)
assert np.allclose(mixed, dipole_sum(probe[None, :], np.zeros(2)).real, atol=1e-5)
dipA = track(hessian(K, kL, kT) + dipole_hessian(K, 70.3), still_B)
dipB = track(hessian(K, kL, kT) + dipole_hessian(K, 70.3), still_A)
dip_short = track(hessian(K, kL, kT) + dipole_hessian(K, 40.3), still_B)
assert abs(dipA[0] / dip_short[0] - 1) < 5e-3
assert max(dipA[1], dipB[1]) < 1e-7


# Broken threefold symmetry: one weaker bond direction, or q away from K
def weak(x):
    return track(hessian(K, kL, kT, scale=(1 - x, 1, 1)), still_B)[1]


def off_corner(x):
    return track(hessian(K * (1 - x), kL, kT), still_B)[1]


weak2, off1 = weak(0.02), off_corner(0.01)
assert weak2 > 1e-4 and abs(weak2 / weak(0.01) - 2) < 0.1
assert off1 > 1e-4 and abs(off1 / off_corner(0.005) - 2) < 0.1


# Bond fluctuations from all in-plane modes, then mean Morse curvature at fixed
# mean bond length (thermal expansion is left out)
def bond_variance(direction, T, N):
    b1 = 2 * np.pi * np.array([a2[1], -a2[0]]) / (a1[0] * a2[1])
    b2 = 2 * np.pi * np.array([0.0, 1 / a2[1]])
    total = 0.0
    for i in range(N):
        for j in range(N):
            q = (i + 0.5) / N * b1 + (j + 0.5) / N * b2
            lam_q, _, disp_q = modes(hessian(q, kL, kT))
            w = np.sqrt(lam_q)
            stretch = abs(bond_row(q, 0, direction) @ disp_q) ** 2
            total += np.sum(stretch * hbar / (2 * w) / np.tanh(hbar * w / (2 * kB * T)))
    return total / N**2


hot = 1e5
classical = 3 * (kL * bond_variance(along, hot, 12) + kT * bond_variance(across, hot, 12))
assert abs(classical / (4 * kB * hot) - 1) < 2e-3
variance = bond_variance(along, temperature, 24)
assert abs(variance / bond_variance(along, temperature, 12) - 1) < 0.01
s = morse * np.sqrt(variance)
stiffening = 2 * np.exp(2 * s**2) - np.exp(s**2 / 2) - 1
average = quad(lambda y: (2 * np.exp(-2 * s * y) - np.exp(-s * y))
               * np.exp(-y**2 / 2) / np.sqrt(2 * np.pi), -12, 12)[0]
assert abs(average - 1 - stiffening) < 1e-7
occupationA = 1 / np.expm1(hbar * omegaA / (kB * temperature))
occupationB = 1 / np.expm1(hbar * omegaB / (kB * temperature))


def shift(new, old):
    return 100 * (new / old - 1)


EA, EB = meV(lamA), meV(lamB)
print(f"mass A, mass B: {mA/amu:.1f}, {mB/amu:.1f} u")
print(f"bond length: {d*1e9:.3f} nm")
print(f"kL, kT: {kL:.1f}, {kT:.1f} N/m")
print(f"temperature: {temperature:.0f} K")
print(f"|K|: {K[0]*1e-9:.3f} 1/nm")
print(f"a, c: {a_const:.1f}, {c_const:.1f} N/m")
print(f"A-circling mode energy: {EA:.2f} meV")
print(f"A-circling mode frequency: {omegaA/(2*np.pi)*1e-12:.2f} THz")
print(f"B-circling mode energy: {EB:.2f} meV")
print(f"B-circling mode frequency: {omegaB/(2*np.pi)*1e-12:.2f} THz")
print(f"splitting of these two modes: {EA-EB:.2f} meV")
print(f"lower coupled mode energy: {meV(lam_low):.2f} meV")
print(f"upper coupled mode energy: {meV(lam_high):.2f} meV")
print(f"uB/uA in lower, upper coupled mode: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"A radius, one quantum per cell: {radius*1e12:.2f} pm")
print(f"B radius, one quantum per cell: {radiusB*1e12:.2f} pm")
print(f"angular momentum per quantum, A mode: {spin/9/hbar:.4f} hbar")
print(f"Newton run, 3 periods, max B/A radius: {B_right:.1e}")
print(f"Newton run, wrong sense, max B/A radius: {B_wrong:.3f}")
print(f"occupation at temperature, A mode: {occupationA:.5f}")
print(f"occupation at temperature, B mode: {occupationB:.5f}")
print(f"angle spring replacing kT: {ktheta:.2f} N/m")
print(f"A, B mode energy with angle springs: {angleA[0]:.2f}, {angleB[0]:.2f} meV")
print(f"second-neighbour spring: {k2:.1f} N/m")
print(f"its shift of A, B mode: {shift(secondA[0],EA):.2f}, {shift(secondB[0],EB):.2f} %")
print(f"rough effective charge: {charge:.1f} e")
print(f"dipole shift of A, B mode: {shift(dipA[0],EA):.1f}, {shift(dipB[0],EB):.1f} %")
print(f"rough Morse parameter: {morse*1e-9:.1f} 1/nm")
print(f"rms bond stretch: {np.sqrt(variance)*1e12:.2f} pm")
print(f"mean Morse curvature change at fixed mean bond length: {100*stiffening:.1f} %")
print(f"frequency change if kL and kT both scale that way: {100*(np.sqrt(1+stiffening)-1):.1f} %")
print(f"B/A amplitude, kL and kT both 2% lower in one bond direction: {weak2:.4f}")
print(f"B/A amplitude, q 1% short of K: {off1:.4f}")
print("all tests passed")
```

It prints:

```
mass A, mass B: 10.0, 15.0 u
bond length: 0.150 nm
kL, kT: 400.0, 100.0 N/m
temperature: 300 K
|K|: 16.123 1/nm
a, c: 750.0, 450.0 N/m
A-circling mode energy: 139.89 meV
A-circling mode frequency: 33.82 THz
B-circling mode energy: 114.22 meV
B-circling mode frequency: 27.62 THz
splitting of these two modes: 25.67 meV
lower coupled mode energy: 78.62 meV
upper coupled mode energy: 162.58 meV
uB/uA in lower, upper coupled mode: -1.140, 0.585
A radius, one quantum per cell: 5.47 pm
B radius, one quantum per cell: 4.94 pm
angular momentum per quantum, A mode: -1.0000 hbar
Newton run, 3 periods, max B/A radius: 3.3e-14
Newton run, wrong sense, max B/A radius: 0.906
occupation at temperature, A mode: 0.00449
occupation at temperature, B mode: 0.01220
angle spring replacing kT: 33.33 N/m
A, B mode energy with angle springs: 139.89, 114.22 meV
second-neighbour spring: 10.0 N/m
its shift of A, B mode: 2.96, 2.96 %
rough effective charge: 2.0 e
dipole shift of A, B mode: 9.7, 9.7 %
rough Morse parameter: 20.0 1/nm
rms bond stretch: 4.87 pm
mean Morse curvature change at fixed mean bond length: 3.4 %
frequency change if kL and kT both scale that way: 1.7 %
B/A amplitude, kL and kT both 2% lower in one bond direction: 0.0106
B/A amplitude, q 1% short of K: 0.0149
all tests passed
```
